\section*{Occupancy of a single-orbital Hubbard centre: D$^+$, D$^0$ and D$^-$}

A donor that can hold zero, one or two electrons has three charge states. This guide derives their populations as functions of the Fermi level. At each \textbf{Predict} prompt, cover the lines below it and write down your own next step before reading on.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item The centre has one spatial orbital, which takes an electron of either spin. There is no magnetic field, so both spins have the same energy $\varepsilon$.
\item Two electrons on the centre repel each other and add an energy $U$ to the sum of their one-electron energies.
\item Excited orbitals are left out of the model, and different centres do not interact.
\item The centre exchanges electrons with a reservoir at temperature $T$ and electron chemical potential $E_F$, called the Fermi level here. Both are in equilibrium.
\item The empty centre carries charge $+q$, where $q>0$ is the elementary charge. The electron numbers $n=0,1,2$ therefore label D$^+$, D$^0$ and D$^-$, and the charge is $(1-n)q$.
\end{itemize}

Boltzmann's constant is $k$. Two dimensionless quantities shorten the algebra:
\begin{equation}
x=\exp\!\left(\frac{E_F-\varepsilon}{kT}\right),\qquad u=\exp\!\left(-\frac{U}{kT}\right).
\label{eq:xu}
\end{equation}
Raising the Fermi level raises $x$, and strengthening the repulsion lowers $u$.

\subsection*{2. Counting the states}

\textbf{Predict.} How many quantum states does the centre have, and what is the energy of each?

There are four. The empty state has energy $0$. One electron can have spin up or spin down, which gives two states of energy $\varepsilon$. Two electrons in the same orbital must have opposite spins by the Pauli principle, which gives one state, of energy $2\varepsilon+U$.

In the grand canonical ensemble a state with energy $E$ and electron number $n$ has the weight $\exp[-(E-nE_F)/kT]$. The four weights are $1$, $x$, $x$ and $x^2u$. For the last one,
\begin{equation}
\exp\!\left(-\frac{2\varepsilon+U-2E_F}{kT}\right)
=\exp\!\left(\frac{2(E_F-\varepsilon)}{kT}\right)\exp\!\left(-\frac{U}{kT}\right)=x^2u .
\end{equation}
Their sum is the grand partition function,
\begin{equation}
Z=1+2x+x^2u ,
\label{eq:Z}
\end{equation}
and the probabilities of the three charge states are
\begin{equation}
P_+=\frac{1}{Z},\qquad P_0=\frac{2x}{Z},\qquad P_-=\frac{x^2u}{Z}.
\label{eq:P}
\end{equation}

\subsection*{3. The mean occupancy}

\textbf{Predict.} Which combination of these probabilities gives the mean electron number?

Each probability is multiplied by its electron number, so $\langle n\rangle=P_0+2P_-$, or
\begin{equation}
\langle n\rangle=\frac{2\,(x+x^2u)}{1+2x+x^2u}.
\label{eq:n}
\end{equation}

The occupancy rises steadily with $E_F$. To see this, note that the total weight for $n$ electrons is proportional to $x^n$, so the operation $x\,d/dx$ multiplies it by $n$. Applying the quotient rule to the mean gives
\begin{equation}
kT\,\frac{d\langle n\rangle}{dE_F}=x\,\frac{d\langle n\rangle}{dx}=\langle n^2\rangle-\langle n\rangle^2 .
\label{eq:var}
\end{equation}
The right side is the variance of $n$. It is positive because all three probabilities in (\ref{eq:P}) are positive. As $x$ runs from zero to infinity, $\langle n\rangle$ runs from 0 to 2, so it passes each value in between once.

\subsection*{4. First check: no repulsion}

\textbf{Predict.} What should (\ref{eq:n}) become when $U=0$?

Without repulsion the two spin states fill independently, so the answer should be twice the Fermi function. Setting $u=1$ turns the denominator into $(1+x)^2$ and the numerator into $2x(1+x)$. Hence
\begin{equation}
\langle n\rangle_{U=0}=\frac{2x}{1+x}=\frac{2}{1+\exp[(\varepsilon-E_F)/kT]} .
\label{eq:free}
\end{equation}

\subsection*{5. The centre of the curve}

\textbf{Predict.} At which Fermi level does the centre hold one electron on average?

Set (\ref{eq:n}) equal to 1. Then $2x+2x^2u=1+2x+x^2u$, which reduces to $x^2u=1$. Taking the logarithm gives $2(E_F-\varepsilon)=U$, so
\begin{equation}
\langle n\rangle=1\quad\text{at}\quad E_F=\varepsilon+\frac{U}{2}.
\label{eq:mid}
\end{equation}
The mean charge vanishes there. The condition $x^2u=1$ also says that $P_+=P_-$.

The curve is symmetric about this point. Replace $x$ by $x'=1/(ux)$. The new partition function is
\begin{equation}
Z(x')=1+\frac{2}{ux}+\frac{1}{ux^2}=\frac{Z(x)}{ux^2},
\end{equation}
and the new numerator is $2(x'+x'^2u)=2(1+x)/(ux^2)$. Their ratio is
\begin{equation}
\langle n\rangle(x')=\frac{2(1+x)}{Z(x)}=\frac{2Z(x)-2(x+x^2u)}{Z(x)}=2-\langle n\rangle(x).
\label{eq:sym}
\end{equation}
In terms of energy, the replacement takes $E_F$ to $2\varepsilon+U-E_F$, which is reflection about $\varepsilon+U/2$. Whatever is proved for the lower half of the curve therefore carries over to the upper half.

\subsection*{6. How neutral can the centre be?}

\textbf{Predict.} Where does the singly occupied fraction $P_0$ peak?

It is easier to minimise the reciprocal. From (\ref{eq:P}),
\begin{equation}
\frac{1}{P_0}=1+\frac12\left(\frac1x+xu\right).
\end{equation}
The two terms in the bracket are positive and have the fixed product $u$. By the inequality of arithmetic and geometric means, their sum is at least $2\sqrt u$, with equality when $1/x=xu$. That is again $x^2u=1$, so the peak lies at $E_F=\varepsilon+U/2$ and has the height
\begin{equation}
P_0^{\max}=\frac{1}{1+\sqrt u}=\frac{1}{1+\exp(-U/2kT)} .
\label{eq:peak}
\end{equation}
For $U=0$ the peak is $1/2$, and for $U\gg kT$ it approaches 1.

The same result gives the slope of the occupancy at the midpoint. There $\langle n\rangle=1$, so the variance is the mean of $(n-1)^2$. This equals 1 for D$^+$ and D$^-$ and 0 for D$^0$. With (\ref{eq:var}),
\begin{equation}
kT\left.\frac{d\langle n\rangle}{dE_F}\right|_{E_F=\varepsilon+U/2}=1-P_0^{\max}=\frac{1}{1+\exp(U/2kT)} .
\label{eq:slope}
\end{equation}
Strong repulsion thus flattens the middle of the curve into a plateau at one electron.

\subsection*{7. The two steps at strong repulsion}

\textbf{Predict.} With a plateau at one electron, the occupancy must climb in two steps. Do they sit at $\varepsilon$ and $\varepsilon+U$?

Take the lower step first. Hold $x$ fixed and let $U/kT$ grow, so that $u\to0$. Equation (\ref{eq:n}) becomes
\begin{equation}
\langle n\rangle\to\frac{2x}{1+2x}=\frac{1}{1+\frac12\exp[(\varepsilon-E_F)/kT]} .
\label{eq:low}
\end{equation}
This climbs from 0 to 1 and is halfway at $x=1/2$, that is at $E_F=\varepsilon-kT\ln2$. The step lies below $\varepsilon$ because D$^0$ has two spin states and D$^+$ has one.

For the upper step, measure the Fermi level from $\varepsilon+U$ by defining
\begin{equation}
y=xu=\exp\!\left(\frac{E_F-\varepsilon-U}{kT}\right).
\end{equation}
Insert $x=y/u$ in (\ref{eq:n}), multiply numerator and denominator by $u$, and let $u\to0$ at fixed $y$:
\begin{equation}
\langle n\rangle=\frac{2(y+y^2)}{u+2y+y^2}\to\frac{2(1+y)}{2+y}=1+\frac{1}{1+2/y} .
\label{eq:high}
\end{equation}
This climbs from 1 to 2 and is halfway at $y=2$, that is at $E_F=\varepsilon+U+kT\ln2$. Now the state being filled, D$^-$, has one spin state and the state being emptied, D$^0$, has two, so the shift is upward.

\textbf{Predict.} Can the positions $\langle n\rangle=1/2$ and $\langle n\rangle=3/2$ be found without taking a limit?

They can. Setting (\ref{eq:n}) equal to $1/2$ gives $4x+4x^2u=1+2x+x^2u$, or
\begin{equation}
3u\,x^2+2x-1=0 .
\end{equation}
The positive root is
\begin{equation}
x=\frac{-1+\sqrt{1+3u}}{3u}=\frac{1}{1+\sqrt{1+3u}} ,
\end{equation}
where the second form follows on multiplying numerator and denominator by $1+\sqrt{1+3u}$. Taking the logarithm, and using the reflection (\ref{eq:sym}) for the upper point, we obtain
\begin{equation}
E_{1/2}=\varepsilon-kT\ln\!\left(1+\sqrt{1+3u}\right),\qquad
E_{3/2}=\varepsilon+U+kT\ln\!\left(1+\sqrt{1+3u}\right).
\label{eq:steps}
\end{equation}
For $u\to0$ the logarithm becomes $\ln2$, in agreement with both limits. For $u=1$ it becomes $\ln3$, in agreement with (\ref{eq:free}), which equals $1/2$ at $x=1/3$.

\subsection*{8. Numerical illustration: a model of the phosphorus donor in silicon}

Let $E_c$ be the conduction-band edge. The model donor has its first-electron level at $\varepsilon=E_c-\Delta_1$ and its second-electron level at $\varepsilon+U=E_c-\Delta_2$. The depths are assumed parameters, $\Delta_1=$ 45 meV and $\Delta_2=$ 2 meV, so the results below belong to the model. Subtracting the two levels gives
\begin{equation}
U=\Delta_1-\Delta_2 ,
\end{equation}
which is 43.0 meV. At $T=$ 20 K the thermal energy $kT$ is 1.72 meV, and $U/kT$ is 24.9.

\textbf{Predict.} Is this the regime of one broad rise or of two separate steps?

It is the regime of two steps. From (\ref{eq:steps}), $\langle n\rangle=1/2$ occurs with the Fermi level 46.2 meV below $E_c$, and $\langle n\rangle=3/2$ occurs with it 0.805 meV below $E_c$. Midway between them, (\ref{eq:peak}) gives a D$^0$ fraction that falls short of 1 by 3.82 parts per million.

Now place the Fermi level 4 meV below $E_c$, which is lower than the second-electron level.

\textbf{Predict.} Is D$^-$ absent there?

Equation (\ref{eq:P}) gives the ratio
\begin{equation}
\frac{P_-}{P_0}=\frac{xu}{2}=\frac12\exp\!\left(\frac{E_F-\varepsilon-U}{kT}\right),
\label{eq:ratio}
\end{equation}
with the value 0.157. The fractions are $P_0=$ 0.865 and $P_-=$ 0.135, so D$^-$ is present as a minority. The mean occupancy is 1.14, and the mean charge is negative, with magnitude 0.135 $q$.

Dropping the repulsion while keeping the same $\varepsilon$ would give, from (\ref{eq:free}), an occupancy of 2.00. In this model it is the repulsion that keeps most of the donors neutral at this Fermi level.